**Sample variance of correlated data and the reliability of blocked error bars**

For a stationary series of \(M\) values with variance \(\sigma^2\) and finite-length inefficiency \(g_M\), the sample variance with divisor \(M\) has expectation \(\sigma^2(1-g_M/M)\). An error bar from \(n\) independent Gaussian blocks has a standard deviation of \(1/\sqrt{2(n-1)}\) relative to the true error, to leading order in \(1/n\); blocks of excess kurtosis \(\kappa\) change this to \(\tfrac12\sqrt{2/(n-1)+\kappa/n}\). The program asserts the variance factor by enumerating every path of two small Markov chains, and the variance of the squared error bar by enumerating independent non-Gaussian samples. It also asserts that sampled Gaussian blocks follow the gamma-function formula for the scatter. A variational Monte Carlo walk for the harmonic oscillator then tests the variance factor, the root-mean-square size of the error bars for five block lengths, and their scatter for two. For \(M=50\) the measured variance factor is 0.9032 ± 0.0007, against a predicted 0.9036. With 100 blocks of 200 steps the scatter is 0.083, as the kurtosis formula predicts, while the Gaussian rule gives 0.071. With 20 blocks of 1000 steps the measured 0.164 lies between the two predictions, 0.168 and 0.162, and does not clearly separate them.

## Verification by program

```python
"""
Results under test, for a stationary series of M values with variance sigma^2:
  E[sample variance, divisor M] = sigma^2 (1 - g_M/M),
  g_M = 1 + 2 sum_{t=1}^{M-1} (1-t/M) rho_t   (statistical inefficiency),
and, for an error bar made from n independent Gaussian block means,
  std(error bar)/(true error) = 1/sqrt(2(n-1)) to leading order in 1/n.
Non-Gaussian blocks of excess kurtosis k: (1/2) sqrt(2/(n-1) + k/n).
Example: variational Monte Carlo, harmonic oscillator, hbar = m = omega = 1,
trial function exp(-a x^2/2), exact Langevin walk with time step tau.
Energies are in units of hbar*omega.
"""
import itertools
import numpy as np
import sympy as sp
from scipy.integrate import quad
from scipy.special import gammaln
from scipy.linalg import toeplitz

rng = np.random.default_rng(20240)


def inefficiency_from_rho(rho, length):
    """rho[t] for t = 0..length-1."""
    t = np.arange(1, length)
    return 1 + 2 * np.sum((1 - t / length) * rho[1:length])


# ---- Variance bias: every path of a small Markov chain is enumerated ----
def chain_test(P, prob, values, length):
    expected = 0.0
    for path in itertools.product(range(len(prob)), repeat=length):
        weight = prob[path[0]]
        for i, j in zip(path[:-1], path[1:]):
            weight *= P[i, j]
        expected += weight * np.var(values[list(path)])
    mean = prob @ values
    dev = values - mean
    variance = prob @ dev**2
    rho = np.array([(prob * dev) @ np.linalg.matrix_power(P, t) @ dev
                    for t in range(length)]) / variance
    g = inefficiency_from_rho(rho, length)
    ratio = expected / variance
    assert abs(ratio - (1 - g / length)) < 1e-12
    return g, ratio, ratio * length / (length - 1)


prob3 = np.array([0.5, 0.3, 0.2])
values3 = np.array([-1.0, 0.5, 2.0])
P3 = np.zeros((3, 3))
for i in range(3):
    for j in range(3):
        if i != j:
            P3[i, j] = 0.2 * min(1.0, prob3[j] / prob3[i])
    P3[i, i] = 1 - P3[i].sum()
assert np.allclose(prob3 @ P3, prob3)
path_length = 7
g_pos, low_pos, unb_pos = chain_test(P3, prob3, values3, path_length)
P2 = np.array([[0.2, 0.8], [0.8, 0.2]])
g_neg, low_neg, unb_neg = chain_test(P2, np.array([0.5, 0.5]),
                                     np.array([-1.0, 1.0]), path_length)
assert g_pos > 1 and unb_pos < 1
assert g_neg < 1 and unb_neg > 1 and low_neg < 1
print(f"Enumerated chains, M = {path_length} (columns: g_M, E[S2]/sigma2 "
      "with divisor M, with divisor M-1)")
print(f"  positively correlated: {g_pos:.4f} {low_pos:.4f} {unb_pos:.4f}")
print(f"  anticorrelated:        {g_neg:.4f} {low_neg:.4f} {unb_neg:.4f}")

# ---- Variance of s^2 for independent non-Gaussian data, by enumeration ----
dev3 = values3 - prob3 @ values3
var3 = prob3 @ dev3**2
kurt3 = prob3 @ dev3**4 / var3**2 - 3
n_small = 5
first = second = 0.0
for pick in itertools.product(range(3), repeat=n_small):
    pick = list(pick)
    weight = np.prod(prob3[pick])
    s2 = np.var(values3[pick], ddof=1)
    first += weight * s2
    second += weight * s2**2
assert abs(first / var3 - 1) < 1e-12
enumerated = (second - first**2) / var3**2
assert abs(enumerated - (2 / (n_small - 1) + kurt3 / n_small)) < 1e-12
print(f"Independent 3-valued data, n = {n_small}: excess kurtosis "
      f"{kurt3:.4f}, Var(s2)/v^2 = {enumerated:.4f}")


# ---- Gaussian blocks: exact spread of the error bar against the rule ----
def exact_spread(n):
    c = np.sqrt(2 / (n - 1)) * np.exp(gammaln(n / 2) - gammaln((n - 1) / 2))
    return np.sqrt(1 - c * c)


def rule(n):
    return 1 / np.sqrt(2 * (n - 1))


for n in (5, 20):
    sampled = rng.standard_normal((200000, n)).std(axis=1, ddof=1).std()
    assert abs(sampled / exact_spread(n) - 1) < 0.01
print("Gaussian blocks: n, exact relative spread, 1/sqrt(2(n-1))")
for n in (5, 10, 20, 51, 100):
    print(f"  {n:4d}  {exact_spread(n):.4f}  {rule(n):.4f}")
assert abs(exact_spread(100) / rule(100) - 1) < 0.002
for target in (0.20, 0.10, 0.05):
    print(f"Blocks needed for relative uncertainty {target:.2f}: "
          f"{1 + 1 / (2 * target**2):.1f}")

# ---- The oscillator: local energy, its mean and variance ----
a, tau = 0.8, 0.25
X, A = sp.symbols("x a", positive=True)
trial = sp.exp(-A * X**2 / 2)
local = sp.simplify((-sp.diff(trial, X, 2) / 2 + X**2 * trial / 2) / trial)
assert sp.simplify(local - (A / 2 + (1 - A**2) * X**2 / 2)) == 0


def local_energy(x):
    return a / 2 + (1 - a * a) * x**2 / 2


norm = quad(lambda x: np.exp(-a * x * x), -12, 12)[0]
mean_E = quad(lambda x: local_energy(x) * np.exp(-a * x * x),
              -12, 12)[0] / norm
var_E = quad(lambda x: (local_energy(x) - mean_E)**2 * np.exp(-a * x * x),
             -12, 12)[0] / norm
assert abs(mean_E - (a + 1 / a) / 4) < 1e-8
assert abs(var_E - (1 - a * a)**2 / (8 * a * a)) < 1e-8
phi = np.exp(-a * tau)
q = phi**2


def g_closed(length):
    return ((1 + q) / (1 - q)
            - 2 * q * (1 - q**length) / (length * (1 - q)**2))


for length in (1, 10, 50, 1000):
    direct = inefficiency_from_rho(q**np.arange(length), length)
    assert abs(g_closed(length) - direct) < 1e-9
g_inf = (1 + q) / (1 - q)

# ---- Many independent walkers ----
walkers, steps, seg = 4000, 20000, 50
kick = np.sqrt((1 - phi**2) / (2 * a))
x = rng.standard_normal(walkers) / np.sqrt(2 * a)
tens = np.empty((steps // 10, walkers))
seg_var = np.zeros(walkers)
sum_sq = np.zeros(walkers)
for c in range(steps // seg):
    track = rng.standard_normal((seg, walkers)) * kick
    for t in range(seg):
        track[t] += phi * x
        x = track[t]
    energy = local_energy(track)
    seg_var += energy.var(axis=0)
    sum_sq += (energy**2).sum(axis=0)
    tens[5 * c:5 * c + 5] = energy.reshape(5, 10, walkers).mean(axis=1)
seg_var /= steps // seg
run_mean = tens.mean(axis=0)
true_error = np.sqrt(var_E * g_closed(steps) / steps)
assert abs(run_mean.mean() - mean_E) < 5 * true_error / np.sqrt(walkers)
assert abs(run_mean.std() / true_error - 1) < 0.06

print(f"Oscillator: a = {a}, tau = {tau} (1/omega), phi = {phi:.5f}, "
      f"q = {q:.5f}")
print(f"Mean energy = {mean_E:.5f}, sigma^2 = {var_E:.6f}, "
      f"sigma = {np.sqrt(var_E):.5f} (hbar*omega units)")
print(f"Walkers = {walkers}, steps per walker N = {steps}")
print(f"Inefficiency: long-series g = {g_inf:.4f}, "
      f"g_{seg} = {g_closed(seg):.4f}")
measured = seg_var.mean() / var_E
measured_se = seg_var.std() / np.sqrt(walkers) / var_E
predicted = 1 - g_closed(seg) / seg
assert abs(measured - predicted) < 0.004
print(f"Variance factor, M = {seg}: measured {measured:.4f} +- "
      f"{measured_se:.4f}, 1-g_M/M = {predicted:.4f}, "
      f"1-g/M = {1 - g_inf / seg:.4f}")
print(f"True error of a run mean = {true_error:.6f}, scatter of "
      f"{walkers} run means = {run_mean.std():.6f} (hbar*omega)")

# ---- Size and spread of the error bars for several block lengths ----
print("Rms error bar / true error: L, n, measured, predicted")
bars = {1: np.sqrt((sum_sq / steps - run_mean**2) / (steps - 1))}
blocks = {}
for L in (10, 50, 200, 1000):
    n = steps // L
    blocks[L] = tens.reshape(n, L // 10, walkers).mean(axis=1)
    bars[L] = blocks[L].std(axis=0, ddof=1) / np.sqrt(n)
for L, bar in bars.items():
    n = steps // L
    seen = np.sqrt(np.mean(bar**2)) / true_error
    want = np.sqrt((n * g_closed(L) / g_closed(steps) - 1) / (n - 1))
    assert abs(seen / want - 1) < 0.015
    print(f"  {L:5d} {n:6d}  {seen:.4f}  {want:.4f}")
print("Relative spread of error bar: L, n, kurtosis measured/predicted, "
      "spread measured, with kurtosis, Gaussian rule")
for L in (200, 1000):
    n = steps // L
    lam = np.linalg.eigvalsh(toeplitz(phi**np.arange(L)))
    kurt = 12 * np.sum(lam**4) / np.sum(lam**2)**2
    dev = blocks[L] - mean_E
    kurt_seen = np.mean(dev**4) / np.mean(dev**2)**2 - 3
    assert abs(kurt_seen - kurt) < 0.08
    spread = bars[L].std() / true_error
    want = 0.5 * np.sqrt(2 / (n - 1) + kurt / n)
    assert abs(spread / want - 1) < 0.06
    print(f"  {L:5d} {n:4d}  {kurt_seen:.3f}/{kurt:.3f}  {spread:.4f}  "
          f"{want:.4f}  {rule(n):.4f}")

# ---- One run, as a user would see it ----
L = 1000
n = steps // L
print(f"First walker alone: mean energy = {run_mean[0]:.5f} (hbar*omega)")
print(f"  naive error bar = {bars[1][0]:.6f} (hbar*omega)")
print(f"  error bar from {n} blocks = {bars[L][0]:.6f} +- "
      f"{bars[L][0] * rule(n):.6f} (hbar*omega)")
print("OK")
```

Output:

```
Enumerated chains, M = 7 (columns: g_M, E[S2]/sigma2 with divisor M, with divisor M-1)
  positively correlated: 2.8258 0.5963 0.6957
  anticorrelated:        0.3188 0.9545 1.1135
Independent 3-valued data, n = 5: excess kurtosis -1.1357, Var(s2)/v^2 = 0.2729
Gaussian blocks: n, exact relative spread, 1/sqrt(2(n-1))
     5  0.3412  0.3536
    10  0.2322  0.2357
    20  0.1611  0.1622
    51  0.0997  0.1000
   100  0.0710  0.0711
Blocks needed for relative uncertainty 0.20: 13.5
Blocks needed for relative uncertainty 0.10: 51.0
Blocks needed for relative uncertainty 0.05: 201.0
Oscillator: a = 0.8, tau = 0.25 (1/omega), phi = 0.81873, q = 0.67032
Mean energy = 0.51250, sigma^2 = 0.025312, sigma = 0.15910 (hbar*omega units)
Walkers = 4000, steps per walker N = 20000
Inefficiency: long-series g = 5.0665, g_50 = 4.8198
Variance factor, M = 50: measured 0.9032 +- 0.0007, 1-g_M/M = 0.9036, 1-g/M = 0.8987
True error of a run mean = 0.002532, scatter of 4000 run means = 0.002575 (hbar*omega)
Rms error bar / true error: L, n, measured, predicted
      1  20000  0.4441  0.4443
     10   2000  0.8718  0.8723
     50    400  0.9748  0.9753
    200    100  0.9935  0.9939
   1000     20  0.9989  0.9988
Relative spread of error bar: L, n, kurtosis measured/predicted, spread measured, with kurtosis, Gaussian rule
    200  100  0.723/0.733  0.0832  0.0830  0.0711
   1000   20  0.147/0.148  0.1642  0.1678  0.1622
First walker alone: mean energy = 0.51676 (hbar*omega)
  naive error bar = 0.001158 (hbar*omega)
  error bar from 20 blocks = 0.002476 +- 0.000402 (hbar*omega)
OK
```
